# The Voronkov threshold between vacancy-rich and interstitial-rich silicon, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. The balance at the growing interface

### The decision that depends on the threshold

A simulation of void or dislocation-loop formation in a grown silicon crystal must start from one surviving native defect: the vacancy or the self-interstitial. Vacancies and interstitials enter the crystal at the melt interface in similar amounts and annihilate each other on cooling, so the survivor is set by a small difference. The wrong choice gives the wrong kind of defect, however good the clustering model is. The choice is made by comparing the growth rate divided by the temperature gradient at the interface with a threshold. This appendix derives the threshold, the excess that survives near it, and the corrections for finite recombination and for the cooling of the crystal.

"Vacancy-rich" here means that vacancies outnumber interstitials after mutual recombination and before clustering begins.

### Model and conventions

The melt interface is at $z=0$ and the crystal occupies $z>0$. In the frame of the interface the lattice moves towards positive $z$ at the growth rate $v>0$. The gradient at the interface is counted as positive, $G=|dT/dz|_{z=0}$, although the temperature falls with $z$. The index $i$ stands for V (vacancy) or I (interstitial), $C_i$ is a concentration and $D_i$ a diffusivity. A prime means $d/dz$.

The flux of each species has a part carried by the lattice and a part driven by its own gradient:

$$J_i=vC_i-D_iC_i'. \tag{1}$$

In steady state the flux changes only through recombination and its reverse, the thermal creation of pairs:

$$J_V'=J_I'=-k_r\,(C_VC_I-P). \tag{2}$$

Here $k_r$ is the recombination coefficient and $P(z)$ is the product of the two equilibrium concentrations at the local temperature. The creation rate must be $k_rP$, because creation and recombination cancel in equilibrium.

The assumptions are these.

- The flow is one-dimensional. The interface and mutual recombination are the sole sources and sinks.
- The interface holds both species at their equilibrium concentrations $C_{V0}$ and $C_{I0}$ at the melting temperature $T_m$.
- Recombination is fast enough to keep $C_VC_I=P$.
- $1/T$ is linear in $z$, and the diffusivities are constant over the region that decides the outcome.
- The crystal is long and nothing is injected at its cold end, so the concentrations stay bounded as $z$ grows.

Part 2 relaxes the third and fourth assumptions. Stress, doping, impurity traps and lateral surfaces are left out, and so is thermal drift of the defects in the temperature gradient. Its size is estimated at the end of Part 2.

### The conserved difference

Recombination removes one vacancy and one interstitial together. Subtracting the two balances in (2) therefore cancels it, whatever the value of $k_r$, and leaves a constant:

$$J\equiv J_V-J_I=v(C_V-C_I)-D_VC_V'+D_IC_I'=\text{const}. \tag{3}$$

The sign of $J$ decides which species survives. To show this, write $\Delta=C_V-C_I$ and $\phi=D_VC_V-D_IC_I$. Equation (3) becomes

$$\phi'=v\Delta-J. \tag{4}$$

Far from the interface $P$ tends to zero. The smaller of two numbers with product $P$ is at most $\sqrt P$, so the minority species disappears. Substituting $C_V=\Delta+C_I$ or $C_I=C_V-\Delta$ into $\phi$ gives

$$\phi=D_V\Delta-(D_I-D_V)C_I\quad(\Delta\ge0),\qquad
\phi=D_I\Delta-(D_I-D_V)C_V\quad(\Delta<0).$$

In each case the last term is of order $\sqrt P$. Equation (4) therefore tends to $\phi'=v\phi/D-J$, where $D$ is the diffusivity of the majority species. Its general solution is $\phi=DJ/v+c\,e^{vz/D}$. The growing term describes defects diffusing upstream from a source at the cold end, and there is no such source. Hence $c=0$ and

$$C_V-C_I\;\to\;\frac{J}{v}\qquad\text{far from the interface}. \tag{5}$$

Vacancies survive if $J>0$ and interstitials survive if $J<0$.

The interface values determine $J$ uniquely. At fixed $P$, raising $C_V$ lowers $C_I$, so $\Delta$ and $\phi$ rise together. Suppose that two bounded solutions had the same interface values but constants $J_1<J_2$. By (4),

$$(\phi_1-\phi_2)'=v(\Delta_1-\Delta_2)+(J_2-J_1).$$

The difference $\phi_1-\phi_2$ starts at zero and becomes positive. Then $\Delta_1>\Delta_2$ as well, and the difference grows at least as fast as $(J_2-J_1)z$. Both solutions cannot be bounded. That a bounded steady state exists is taken from the physical situation.

### The equilibrium product

The equilibrium concentrations follow Arrhenius laws with formation energies $E_V$ and $E_I$, the formation entropies being absorbed in the prefactors. Let $E=(E_V+E_I)/2$, and let $k_B$ be the Boltzmann constant. Then

$$P=C_{V0}C_{I0}\exp\!\left[-\frac{2E}{k_B}\left(\frac1T-\frac1{T_m}\right)\right].$$

A linear $1/T$ with the prescribed gradient at the interface is

$$\frac1T=\frac1{T_m}+\frac{Gz}{T_m^2},$$

since $dT/dz=-T^2\,d(1/T)/dz=-G$ at $T=T_m$. Therefore

$$P=P_0e^{-2\lambda z},\qquad P_0=C_{V0}C_{I0},\qquad \lambda=aG,\qquad a=\frac{E}{k_BT_m^2}. \tag{6}$$

The geometric mean $\sqrt P$ falls by a factor $e$ over the length $1/\lambda$, where $Gz=1/a$. The temperature has then dropped by slightly less than $1/a$, because the gradient weakens with depth when $1/T$ is linear.

### Reduction to one equation

The condition $C_VC_I=P$ is satisfied identically by

$$C_V=\sqrt P\,e^{u},\qquad C_I=\sqrt P\,e^{-u}. \tag{7}$$

The single unknown $u(z)$ measures the ratio of the species, $e^{2u}=C_V/C_I$. Since $(\sqrt P)'=-\lambda\sqrt P$,

$$C_V'=(u'-\lambda)C_V,\qquad C_I'=-(u'+\lambda)C_I.$$

Inserting these in (3) gives

$$J=v(C_V-C_I)-D_V(u'-\lambda)C_V-D_I(u'+\lambda)C_I.$$

Collecting the terms with and without $u'$,

$$J=(v+\lambda D_V)C_V-(v+\lambda D_I)C_I-u'(D_VC_V+D_IC_I). \tag{8}$$

Division by $\sqrt P$ yields a first-order equation:

$$K(u)\,u'=F(u)-\frac{J}{\sqrt P}, \tag{9}$$

$$K=D_Ve^{u}+D_Ie^{-u},\qquad F=(v+\lambda D_V)e^{u}-(v+\lambda D_I)e^{-u}.$$

The function $K$ is positive. The function $F$ increases with $u$ and has one zero, $u^*$, given by

$$e^{2u^*}=\frac{v+\lambda D_I}{v+\lambda D_V}. \tag{10}$$

The interface fixes the starting value $u_0$ through $e^{2u_0}=C_{V0}/C_{I0}$. It remains to show that $J$ has the sign of $u_0-u^*$.

### The sign of the conserved difference

Take $J=0$ first. Then $u'=F/K$. The derivative of this ratio with respect to $u$ is $(F_uK-FK_u)/K^2$, where a subscript $u$ denotes differentiation. With $p=v+\lambda D_V$ and $q=v+\lambda D_I$ the numerator is

$$(pe^u+qe^{-u})(D_Ve^u+D_Ie^{-u})-(pe^u-qe^{-u})(D_Ve^u-D_Ie^{-u})=2(pD_I+qD_V)>0.$$

The slope $u'$ therefore increases with $u$ and vanishes at $u^*$. A solution that starts above $u^*$ moves upward without limit, and its slope tends to $p/D_V=\lambda+v/D_V$. The vacancy concentration then grows as

$$C_V=\sqrt{P_0}\,e^{-\lambda z+u}\;\propto\;e^{vz/D_V}.$$

A solution that starts below $u^*$ moves downward, with a slope that tends to $-q/D_I=-\lambda-v/D_I$, and $C_I$ grows as $e^{vz/D_I}$. The bounded solution with $J=0$ is thus the constant $u=u^*$.

Now let $u_0>u^*$ and suppose that $J\le0$. The term $-J/\sqrt P$ in (9) is then zero or positive, so $u'\ge F/K$. The solution stays on or above the solution with $J=0$ from the same start, and $C_V$ is unbounded. This contradicts the boundary condition, so $J>0$. The same argument with the roles exchanged shows that $u_0<u^*$ requires $J<0$.

If $u_0=u^*$, a positive $J$ would push $u$ below $u^*$ at once, and from there the solution would run away downward. A negative $J$ would make it run away upward. Hence $J=0$. In all cases

$$\operatorname{sign}J=\operatorname{sign}(u_0-u^*). \tag{11}$$

### The threshold

By (10) and (11), vacancies survive when

$$\frac{C_{V0}}{C_{I0}}>\frac{v+\lambda D_I}{v+\lambda D_V}.$$

All factors are positive, so cross-multiplication preserves the inequality:

$$vC_{V0}+\lambda D_VC_{V0}>vC_{I0}+\lambda D_IC_{I0}.$$

Define

$$A=C_{V0}-C_{I0},\qquad B=D_IC_{I0}-D_VC_{V0}. \tag{12}$$

The condition for surviving vacancies is then

$$vA>\lambda B. \tag{13}$$

If $A$ and $B$ are both positive, division by $GA$ gives the Voronkov criterion. Vacancies survive for $v/G>\xi_t$ and interstitials survive for $v/G<\xi_t$, with

$$\boxed{\;\xi_t=\frac{E}{k_BT_m^2}\,\frac{D_IC_{I0}-D_VC_{V0}}{C_{V0}-C_{I0}}\;} \tag{14}$$

Since $\lambda=aG$, the critical growth rate is $v_t=\xi_tG=\lambda B/A$.

Equation (13) also covers parameter sets for which (14) is not the right test:

- If $A>0$ and $B\le0$, vacancies survive at every growth rate.
- If $A<0$ and $B\ge0$, interstitials survive at every growth rate.
- If $A<0$ and $B<0$, the ratio in (14) is positive but the order is reversed, and vacancies survive below it.
- If $A=0$, the sign of $-B$ decides which species survives. The growth rate then affects only the surviving amount.

An implementation should therefore evaluate (13) and use (14) as a threshold only after confirming that $A$ and $B$ are positive. Both being positive implies $D_I>D_V$, because $D_IC_{I0}>D_VC_{V0}>D_VC_{I0}$.

### Physical reading

The left side of (13) is the net number of vacancies carried into the crystal by the moving lattice, per unit area and time. The right side is the net number of interstitials that diffuse in when both concentrations fall as $e^{-\lambda z}$. Convection favours the more numerous species and diffusion favours the one with the larger product $DC$. In silicon these are taken to be the vacancy and the interstitial respectively, which is the case $A,B>0$.

At the threshold $u$ is constant. Both species then decay at the same rate, keep a fixed ratio and annihilate without remainder in this model. The mean formation energy enters because recombination ties the two concentrations to their common product. The individual energies $E_V$ and $E_I$ do not appear separately, apart from their effect on $C_{V0}$ and $C_{I0}$.

Growth rate and gradient enter through their ratio for a reason that does not require constant diffusivities. Let the temperature be any fixed function of $y=Gz$. Then $d/dz=G\,d/dy$, and (3) divided by $G$ reads

$$\frac JG=\frac vG\,(C_V-C_I)-D_V\frac{dC_V}{dy}+D_I\frac{dC_I}{dy}. \tag{15}$$

The diffusivities and the constraint $C_VC_I=P$ depend on $y$ alone. The sign of $J$ can therefore depend on the process through $v/G$ only. This holds in the limit of fast recombination. For finite $k_r$, the same substitution in (2) gives

$$\frac{d}{dy}\left(\frac vG\,C_i-D_i\frac{dC_i}{dy}\right)=-\frac{k_r}{G^2}(C_VC_I-P),$$

so $k_r/G^2$ becomes a second control parameter.

## Part 2. Surviving excess, corrections and use

### Symbols and results carried over

The growth rate is $v$, the gradient at the interface is $G$, and $z$ is the distance into the crystal. The interface concentrations are $C_{V0}$ and $C_{I0}$, the diffusivities $D_V$ and $D_I$, and the mean formation energy $E$. With $a=E/(k_BT_m^2)$, the square root of the equilibrium product $P$ decays as $e^{-\lambda z}$, where $\lambda=aG$. The ratio of the species is $C_V/C_I=e^{2u}$, with $u=u_0$ at the interface. The abbreviations are

$$A=C_{V0}-C_{I0},\quad S=C_{V0}+C_{I0},\quad B=D_IC_{I0}-D_VC_{V0},\quad H=D_IC_{I0}+D_VC_{V0}.$$

For $A,B>0$ the threshold is $v_t=\lambda B/A$, or $\xi_t=v_t/G=aB/A$. The constant $J$ is the vacancy flux minus the interstitial flux, and the surviving excess $C_V-C_I$ tends to $J/v$. For fast recombination,

$$Ku'=F-\frac{J}{\sqrt P},\quad K=D_Ve^u+D_Ie^{-u},\quad F=(v+\lambda D_V)e^u-(v+\lambda D_I)e^{-u}, \tag{16}$$

and $F$ vanishes at $u^*$, where $e^{2u^*}=(v+\lambda D_I)/(v+\lambda D_V)$. At threshold $u^*=u_0$.

For fast recombination and constant diffusivities, the sign of $vA-\lambda B$ decides which species survives, which gives the threshold $\xi_t$ when $A$ and $B$ are positive. What remains is a worked example, the excess that survives near the threshold, the corrections for finite recombination and cooling, and the limits of use.
